# Can an oxidation curve show where the slow-diffusion layer sits?: test program

```python
# Result under test: for uniform oxidant solubility and quasi-steady transport,
# a diffusivity function f(distance) gives the same oxide thickness history
# whether distance is measured from the silicon interface or the outer surface.
# Growth law: N dX/dt = C / (1/k + integral from 0 to X of dy/f(y)).
# X: oxide thickness; C: dissolved O2 at the outer surface; N: O2 built into
# unit oxide volume; k: interface reaction rate; storage ratio: C/N.
# Profile: 1/f(y) = (1 + (g-1) exp(-y/L))/D, with D the value far from the layer.
# Internal units: nm and min; concentration is divided by C.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough values for dry oxidation. The interface rate is chosen together with the
# slow layer; usual linear-parabolic constants give about 9e-4 cm/s at 1000 C.
temperature = 1273.0
pressure_torr = 760.0
diffusivity_cm = 7.0e-9
solubility_cm = 5.0e16
reaction_cm = 3.5e-3
oxide_density = 2.2
molar_mass = 60.08
slow_factor = 31.0
slow_width = 2.0
start_thickness = 1.0
growth_time = 30.0
etch_depth = 10.0
regrowth_time = 10.0

incorporated_cm = oxide_density * const.N_A / molar_mass
storage_ratio = solubility_cm / incorporated_cm
diffusivity = diffusivity_cm * 1e14 * 60
reaction_rate = reaction_cm * 1e7 * 60
reaction_length = diffusivity / reaction_rate
excess_length = (slow_factor - 1) * slow_width


def resistivity(distance):
    """Local diffusion resistance relative to the oxide far from the layer."""
    return 1 + (slow_factor - 1) * np.exp(-distance / slow_width)


def oxide_resistance(distance):
    """Analytic integral of the relative resistance, in nm."""
    return distance + excess_length * (1 - np.exp(-distance / slow_width))


def total_resistance(thickness):
    return reaction_length + oxide_resistance(thickness)


def time_to_reach(thickness, start):
    integral = (thickness**2 - start**2) / 2
    integral += (reaction_length + excess_length) * (thickness - start)
    integral += excess_length * slow_width * (
        np.exp(-thickness / slow_width) - np.exp(-start / slow_width))
    return integral / (storage_ratio * diffusivity)


def closed_thickness(time, start):
    return brentq(lambda x: time_to_reach(x, start) - time, start, 1000.0)


def integrate_growth(resistance, start, duration):
    """Quasi-steady growth for a given total resistance in nm."""
    answer = solve_ivp(
        lambda t, x: [storage_ratio * diffusivity / resistance(x[0])],
        (0, duration), [start], rtol=1e-9, atol=1e-10)
    assert answer.success
    return answer.y[0, -1]


def simulate(local_resistivity, start, duration, storage, cells=120):
    """Transient diffusion in growing oxide; depth starts at outer surface."""
    edges = np.linspace(0, 1, cells + 1)
    centres = (edges[1:] + edges[:-1]) / 2
    points = np.concatenate(([0.0], centres, [1.0]))
    lengths = np.diff(points)
    middles = (points[1:] + points[:-1]) / 2

    def derivative(time, state):
        conc, thick = state[:-1], state[-1]
        link = lengths * thick * local_resistivity(middles * thick, thick)
        link = link / diffusivity
        ratio = reaction_rate * link[-1]
        # Interface balance includes oxidant left in newly made oxide.
        root = np.sqrt((1 + ratio)**2 + 4 * storage * ratio * conc[-1])
        interface_conc = 2 * conc[-1] / (1 + ratio + root)
        speed = storage * reaction_rate * interface_conc
        flux = np.empty(cells + 1)
        flux[0] = (1 - conc[0]) / link[0]
        flux[1:-1] = (conc[:-1] - conc[1:]) / link[1:-1]
        flux[1:-1] -= edges[1:-1] * speed * (conc[:-1] + conc[1:]) / 2
        flux[-1] = reaction_rate * interface_conc
        change = ((flux[:-1] - flux[1:]) * cells - conc * speed) / thick
        return np.append(change, speed)

    initial = np.append(np.zeros(cells), start)
    answer = solve_ivp(derivative, (0, duration), initial, method="BDF",
                       rtol=1e-8, atol=1e-9, dense_output=True)
    assert answer.success
    return answer


def interface_layer(depth, thickness):
    return resistivity(thickness - depth)


def surface_layer(depth, thickness):
    return resistivity(depth)


def steady_state(thickness, local_resistivity, solubility, links=4000):
    """Finite-volume solution; position starts at the silicon interface."""
    position = np.linspace(0, thickness, links + 1)
    middle = (position[1:] + position[:-1]) / 2
    spacing = thickness / links
    conductance = solubility(middle) / (local_resistivity(middle) * spacing)
    reaction = solubility(0.0) / reaction_length
    bands = np.zeros((3, links))
    bands[0, 1:] = -conductance[:-1]
    bands[1] = conductance
    bands[1, 1:] += conductance[:-1]
    bands[1, 0] += reaction
    bands[2, :-1] = -conductance[:-1]
    source = np.zeros(links)
    source[-1] = conductance[-1]
    activity = np.append(solve_banded((1, 1), bands, source), 1.0)
    conc = activity * solubility(position)
    return position, conc, 1 / (reaction * activity[0])


# Steady flux and concentration for the two placements.
test_thickness = 10.0
uniform = lambda s: 1.0 + 0.0 * s
position, conc_interface, total_interface = steady_state(
    test_thickness, resistivity, uniform)
_, conc_surface, total_surface = steady_state(
    test_thickness, lambda s: resistivity(test_thickness - s), uniform)
expected_total = total_resistance(test_thickness)
assert abs(total_interface / expected_total - 1) < 1e-5
assert abs(total_surface / expected_total - 1) < 1e-5
expected_interface = (reaction_length + oxide_resistance(position)) / expected_total
expected_surface = 1 - oxide_resistance(test_thickness - position) / expected_total
assert np.max(np.abs(conc_interface - expected_interface)) < 1e-5
assert np.max(np.abs(conc_surface - expected_surface)) < 1e-5
middle_interface = np.interp(test_thickness / 2, position, conc_interface)
middle_surface = np.interp(test_thickness / 2, position, conc_surface)


def inventory(conc):
    integral = np.sum((conc[1:] + conc[:-1]) * np.diff(position)) / 2
    return integral * 1e-7 * solubility_cm


# Complete histories from transient diffusion, against the closed law.
run_interface = simulate(interface_layer, start_thickness, growth_time, storage_ratio)
run_surface = simulate(surface_layer, start_thickness, growth_time, storage_ratio)
sample_times = np.array([1.0, 3.0, 10.0, 30.0])
history_interface = run_interface.sol(sample_times)[-1]
history_surface = run_surface.sol(sample_times)[-1]
history_closed = np.array([closed_thickness(t, start_thickness) for t in sample_times])
assert np.max(np.abs(history_interface - history_closed)) < 0.05
assert np.max(np.abs(history_surface - history_closed)) < 0.05
dense_times = np.linspace(0, growth_time, 301)
curve_interface = run_interface.sol(dense_times)[-1]
curve_surface = run_surface.sol(dense_times)[-1]
history_gap = np.max(np.abs(curve_interface - curve_surface))
assert history_gap < 1e-3


def recover_diffusivity(curve):
    """Use thickness against time and the known C/N; differentiate twice."""
    rate = np.gradient(curve, dense_times)
    resistance = storage_ratio * diffusivity / rate
    recovered = np.gradient(resistance, curve)
    use = (curve > 2) & (curve < 10)
    error = np.max(np.abs(recovered[use] / resistivity(curve[use]) - 1))
    assert error < 0.05
    return diffusivity_cm / np.interp(4.0, curve, recovered)


recovered_interface = recover_diffusivity(curve_interface)
recovered_surface = recover_diffusivity(curve_surface)

# Early growth must exceed the late linear-parabolic rate extended backwards.
early_rate = storage_ratio * diffusivity / total_resistance(start_thickness)
late_law_rate = storage_ratio * diffusivity / (
    reaction_length + excess_length + start_thickness)
early_index = np.searchsorted(curve_surface, 2.0)
for curve in (curve_interface, curve_surface):
    measured_rate = np.gradient(curve, dense_times)[early_index]
    extended_rate = storage_ratio * diffusivity / (
        reaction_length + excess_length + curve[early_index])
    assert measured_rate > 1.1 * extended_rate

# Large oxidant storage removes the exact equality.
large_storage = 0.1
short_time = growth_time * storage_ratio / large_storage
stored_interface = simulate(
    interface_layer, start_thickness, short_time, large_storage).y[-1, -1]
stored_surface = simulate(
    surface_layer, start_thickness, short_time, large_storage).y[-1, -1]
assert stored_surface - stored_interface > 0.05

# Outer etch: re-forming profiles agree, but a frozen surface layer is lost.
etched_start = history_closed[-1] - etch_depth
regrown_interface = simulate(
    interface_layer, etched_start, regrowth_time, storage_ratio).y[-1, -1]
regrown_surface = simulate(
    surface_layer, etched_start, regrowth_time, storage_ratio).y[-1, -1]
regrown_frozen = simulate(
    lambda depth, thick: resistivity(depth + etch_depth),
    etched_start, regrowth_time, storage_ratio).y[-1, -1]
frozen_formula = integrate_growth(
    lambda x: reaction_length + oxide_resistance(etch_depth + x)
    - oxide_resistance(etch_depth), etched_start, regrowth_time)
assert abs(regrown_interface - regrown_surface) < 1e-3
assert abs(regrown_interface - closed_thickness(regrowth_time, etched_start)) < 0.05
assert abs(regrown_frozen - frozen_formula) < 0.05
assert regrown_frozen - regrown_surface > 1

# Solubility reduced near the interface, while only diffusivity is moved.
reduced_solubility = lambda s: 1 - 0.5 * np.exp(-s / slow_width)
nodes, weights = np.polynomial.legendre.leggauss(80)


def solubility_resistance(thickness, at_surface):
    s = thickness * (nodes + 1) / 2
    distance = thickness - s if at_surface else s
    integral = np.sum(weights * resistivity(distance) / reduced_solubility(s))
    return reaction_length / reduced_solubility(0.0) + thickness * integral / 2


variable_totals = []
variable_thicknesses = []
for at_surface in (False, True):
    local = ((lambda s: resistivity(test_thickness - s))
             if at_surface else resistivity)
    _, _, numerical = steady_state(test_thickness, local, reduced_solubility)
    formula = solubility_resistance(test_thickness, at_surface)
    assert abs(numerical / formula - 1) < 1e-5
    variable_totals.append(numerical)
    variable_thicknesses.append(integrate_growth(
        lambda x: solubility_resistance(x, at_surface),
        start_thickness, growth_time))
assert abs(variable_thicknesses[1] - variable_thicknesses[0]) > 1
mirrored_solubility = lambda s: reduced_solubility(test_thickness - s)
_, _, mirrored_total = steady_state(
    test_thickness, lambda s: resistivity(test_thickness - s), mirrored_solubility)
original_oxide_part = variable_totals[0] - reaction_length / reduced_solubility(0.0)
mirrored_oxide_part = mirrored_total - reaction_length / mirrored_solubility(0.0)
assert abs(mirrored_oxide_part / original_oxide_part - 1) < 1e-7
assert abs(mirrored_total - variable_totals[0]) > 1

# Rough sizes of neglected effects.
activation_ev = 1.2
boltzmann_ev = const.k / const.e
rate_change = np.exp(activation_ev / boltzmann_ev
                     * (1 / temperature - 1 / (temperature + 1))) - 1
temperature_shift = closed_thickness(
    growth_time * (1 + rate_change), start_thickness) - history_closed[-1]
gas_density_cm = pressure_torr * const.torr / (const.k * temperature) * 1e-6
gas_diffusivity_cm = 2.0
gas_layer_cm = 1.0
gas_rate_cm = gas_diffusivity_cm / gas_layer_cm * gas_density_cm / solubility_cm
gas_length = diffusivity_cm / gas_rate_cm * 1e7
network_spacing = incorporated_cm**(-1 / 3) * 1e7
viscosity = 1e15
shear_modulus = 3e10
relaxation_time = viscosity / shear_modulus / 60
final_rate = storage_ratio * diffusivity / total_resistance(history_closed[-1])
front_time = slow_width / final_rate
unrelaxed_thickness = integrate_growth(
    lambda x: reaction_length + slow_factor * x, start_thickness, growth_time)

print(f"Temperature: {temperature:.0f} K")
print(f"O2 pressure: {pressure_torr:.0f} Torr")
print(f"Far diffusivity, rough input: {diffusivity_cm:.2e} cm2/s")
print(f"Dissolved O2, rough input: {solubility_cm:.2e} cm^-3")
print(f"Interface reaction rate, chosen input: {reaction_cm:.2e} cm/s")
print(f"O2 built into oxide: {incorporated_cm:.3e} cm^-3")
print(f"Storage ratio C/N: {storage_ratio:.3e} (no unit)")
print(f"Slow-layer factor g: {slow_factor:.0f} (no unit)")
print(f"Slow-layer width L: {slow_width:.1f} nm")
print(f"Reaction length D/k: {reaction_length:.2f} nm")
print(f"Excess length (g-1)L: {excess_length:.1f} nm")
print(f"Starting thickness: {start_thickness:.1f} nm")
for i, time in enumerate(sample_times):
    print(f"{time:.0f} min, interface/surface/closed law: "
          f"{history_interface[i]:.3f} / {history_surface[i]:.3f} / "
          f"{history_closed[i]:.3f} nm")
print(f"Final thickness, closed law: {history_closed[-1] * 10:.1f} angstrom")
print(f"Largest history gap, real storage: {history_gap:.1e} nm")
print(f"Starting growth rate: {early_rate:.3f} nm/min")
print(f"Late law extended to start: {late_law_rate:.3f} nm/min")
print(f"True f at 4 nm: {diffusivity_cm / resistivity(4.0):.3e} cm2/s")
print(f"Recovered f at 4 nm, interface run: {recovered_interface:.3e} cm2/s")
print(f"Recovered f at 4 nm, surface run: {recovered_surface:.3e} cm2/s")
print(f"Steady comparison thickness: {test_thickness:.0f} nm")
print(f"Total resistance length there: {expected_total:.2f} nm")
print(f"Middle C/C*, interface layer: {middle_interface:.3f} (no unit)")
print(f"Middle C/C*, surface layer: {middle_surface:.3f} (no unit)")
print(f"Dissolved O2, interface layer: {inventory(conc_interface):.3e} cm^-2")
print(f"Dissolved O2, surface layer: {inventory(conc_surface):.3e} cm^-2")
print(f"Exaggerated storage ratio: {large_storage:.1f} (no unit)")
print(f"Its final thickness, interface layer: {stored_interface:.3f} nm")
print(f"Its final thickness, surface layer: {stored_surface:.3f} nm")
print(f"Etched depth: {etch_depth:.0f} nm")
print(f"Thickness after etch: {etched_start:.3f} nm")
print(f"Regrowth time: {regrowth_time:.0f} min")
print(f"Regrown, interface profile: {regrown_interface:.3f} nm")
print(f"Regrown, re-formed surface profile: {regrown_surface:.3f} nm")
print(f"Regrown, frozen layer removed: {regrown_frozen:.3f} nm")
print(f"Relative solubility at interface: {reduced_solubility(0.0):.2f} (no unit)")
print(f"Solubility recovery width: {slow_width:.1f} nm")
print(f"30 min, reduced solubility, D interface: {variable_thicknesses[0]:.3f} nm")
print(f"30 min, reduced solubility, D surface: {variable_thicknesses[1]:.3f} nm")
print(f"Activation energy assumed for all rates: {activation_ev:.1f} eV")
print(f"30 min thickness shift for +1 K: {temperature_shift:.3f} nm")
print(f"Gas diffusivity, rough input: {gas_diffusivity_cm:.1f} cm2/s")
print(f"Gas boundary layer, rough input: {gas_layer_cm:.1f} cm")
print(f"Neglected gas resistance length: {gas_length:.1e} nm")
print(f"Mean spacing of SiO2 units: {network_spacing:.3f} nm")
print(f"Oxide viscosity, rough input: {viscosity:.0e} Pa s")
print(f"Shear modulus, rough input: {shear_modulus:.0e} Pa")
print(f"Viscous relaxation time: {relaxation_time:.0f} min")
print(f"Time for oxide to thicken by L at end: {front_time:.2f} min")
print(f"30 min thickness if all oxide stays slow: {unrelaxed_thickness:.3f} nm")
print("finished without a failed check")
```

Printed output:

```
Temperature: 1273 K
O2 pressure: 760 Torr
Far diffusivity, rough input: 7.00e-09 cm2/s
Dissolved O2, rough input: 5.00e+16 cm^-3
Interface reaction rate, chosen input: 3.50e-03 cm/s
O2 built into oxide: 2.205e+22 cm^-3
Storage ratio C/N: 2.267e-06 (no unit)
Slow-layer factor g: 31 (no unit)
Slow-layer width L: 2.0 nm
Reaction length D/k: 20.00 nm
Excess length (g-1)L: 60.0 nm
Starting thickness: 1.0 nm
1 min, interface/surface/closed law: 2.667 / 2.667 / 2.667 nm
3 min, interface/surface/closed law: 5.207 / 5.207 / 5.207 nm
10 min, interface/surface/closed law: 12.795 / 12.795 / 12.794 nm
30 min, interface/surface/closed law: 31.451 / 31.451 / 31.447 nm
Final thickness, closed law: 314.5 angstrom
Largest history gap, real storage: 1.2e-05 nm
Starting growth rate: 2.135 nm/min
Late law extended to start: 1.176 nm/min
True f at 4 nm: 1.383e-09 cm2/s
Recovered f at 4 nm, interface run: 1.381e-09 cm2/s
Recovered f at 4 nm, surface run: 1.381e-09 cm2/s
Steady comparison thickness: 10 nm
Total resistance length there: 89.60 nm
Middle C/C*, interface layer: 0.894 (no unit)
Middle C/C*, surface layer: 0.329 (no unit)
Dissolved O2, interface layer: 4.078e+10 cm^-2
Dissolved O2, surface layer: 2.038e+10 cm^-2
Exaggerated storage ratio: 0.1 (no unit)
Its final thickness, interface layer: 30.349 nm
Its final thickness, surface layer: 30.828 nm
Etched depth: 10 nm
Thickness after etch: 21.447 nm
Regrowth time: 10 min
Regrown, interface profile: 30.438 nm
Regrown, re-formed surface profile: 30.438 nm
Regrown, frozen layer removed: 40.062 nm
Relative solubility at interface: 0.50 (no unit)
Solubility recovery width: 2.0 nm
30 min, reduced solubility, D interface: 22.545 nm
30 min, reduced solubility, D surface: 25.884 nm
Activation energy assumed for all rates: 1.2 eV
30 min thickness shift for +1 K: 0.221 nm
Gas diffusivity, rough input: 2.0 cm2/s
Gas boundary layer, rough input: 1.0 cm
Neglected gas resistance length: 3.0e-04 nm
Mean spacing of SiO2 units: 0.357 nm
Oxide viscosity, rough input: 1e+15 Pa s
Shear modulus, rough input: 3e+10 Pa
Viscous relaxation time: 556 min
Time for oxide to thicken by L at end: 2.34 min
30 min thickness if all oxide stays slow: 13.030 nm
finished without a failed check
```
